# Exciton binding energy as an error in the Schottky-Mott electron barrier

An ytterbium electrode is to be placed on a film of calcium fluoride, and the energy an electron needs to pass from the metal into the conduction band of the insulator is wanted. Photoemission has given the ionization energy $I$ of the insulator, and optical absorption has given the energy $E_{\rm opt}$ of its first strong line. No value of the electron affinity $A$ is at hand. Since the valence band edge lies $I$ below the vacuum level, it is tempting to climb back up by the optical gap and write $A=I-E_{\rm opt}$. Is the barrier found in this way the right one?

A model in which every energy can be worked out shows that it is not.

## A chain with a known affinity

Take a ring of $N$ sites, each with a valence orbital $v$ and a conduction orbital $c$, and $N$ spinless electrons. The Hamiltonian is

$$
H=\sum_i\left(e_c n_{ci}+e_v n_{vi}+U n_{ci}n_{vi}\right)-t_c\sum_i\left(c_i^\dagger c_{i+1}+{\rm h.c.}\right)+t_v\sum_i\left(v_i^\dagger v_{i+1}+{\rm h.c.}\right).
$$

Here $n_{ci}=c_i^\dagger c_i$, $n_{vi}=v_i^\dagger v_i$, and $U>0$ is the repulsion between two electrons on the same site. Energies are counted from the vacuum level and the nuclei are fixed. The parameters are $t_c=0.50$, $t_v=0.10$, $U=1.80$, $e_c=-0.90$ and $e_v=-12.20$, all in eV.

In the ground state all valence orbitals are full and all conduction orbitals are empty. No valence electron can hop, so $E(N)=Ne_v$.

**Ionization energy.** The valence band is $e_v+2t_v\cos k$, with $k$ the wave number times the site spacing. The cheapest electron to remove is the one at its top, $k=0$:

$$
I=E(N-1)-E(N)=-(e_v+2t_v)=12.20-0.20=12.00\ {\rm eV}.
$$

**Electron affinity.** An added electron meets a filled valence orbital on every site, so its energy is raised by $U$ wherever it is. Its band is $e_c+U-2t_c\cos k$, and the lowest level gives

$$
A=E(N)-E(N+1)=-(e_c+U-2t_c)=0.90-1.80+1.00=0.10\ {\rm eV}.
$$

The fundamental gap is therefore $E_g=I-A=11.90$ eV.

**Optical gap.** Light leaves the number of electrons unchanged. It lifts one electron from valence to conduction orbitals and so leaves a hole. Let $|G\rangle$ be the ground state and $|i,j\rangle=c_i^\dagger v_j|G\rangle$ the state with the electron on site $i$ and the hole on site $j$. The electron meets a filled valence orbital unless $i=j$, so the energy of this state above $E(N)$, without hopping, is

$$
e_c-e_v+U-U\delta_{ij}.
$$

The missing repulsion at the site of the hole acts as an attraction of strength $U$.

The electron hops with amplitude $-t_c$. For the hole, let $b$ be a neighbour of $j$. Exchanging two annihilation operators costs a sign, and orbital $j$ is occupied in $v_b|G\rangle$, so

$$
t_v v_j^\dagger v_b v_j|G\rangle=-t_v v_j^\dagger v_j v_b|G\rangle=-t_v v_b|G\rangle .
$$

The hole thus hops with amplitude $-t_v$.

Light carries almost no momentum on the scale of the lattice, so the pair has total momentum zero. Its state depends only on the separation $r=i-j$, with amplitude $\psi_r$. A hop of either particle changes $r$ by one. With $T=t_c+t_v=0.60$ eV, and with $\varepsilon$ the excitation energy measured from $e_c-e_v+U$, the equation for the pair is

$$
-T(\psi_{r+1}+\psi_{r-1})-U\delta_{r0}\psi_0=\varepsilon\psi_r .
$$

Far apart, the two particles have the lowest energy $\varepsilon=-2T$. This corresponds to the excitation energy $e_c-e_v+U-2T=11.90$ eV, which is $E_g$.

For a long chain, try the bound state $\psi_r=e^{-\kappa|r|}$ with $\kappa>0$. At $r\ne0$ the equation gives

$$
\varepsilon=-T(e^{\kappa}+e^{-\kappa})=-2T\cosh\kappa .
$$

At $r=0$ it gives $\varepsilon=-2Te^{-\kappa}-U$. Equating the two,

$$
U=2T(\cosh\kappa-e^{-\kappa})=2T\sinh\kappa .
$$

Since $\cosh^2\kappa=1+\sinh^2\kappa$, the energy is $\varepsilon=-\sqrt{4T^2+U^2}$. The binding energy, counted from the separated pair, is

$$
E_b=-2T-\varepsilon=\sqrt{U^2+4T^2}-2T=\sqrt{3.24+1.44}-1.20=0.96\ {\rm eV}.
$$

This state absorbs light, because the local optical transition creates pairs at $r=0$, where $\psi_0\neq0$. It is also the lowest pair state. At total momentum $K$ the relative hopping has magnitude $|t_c+t_ve^{iK}|$, which is largest at $K=0$, and larger hopping lowers $-\sqrt{4T^2+U^2}$. Hence

$$
E_{\rm opt}=E_g-E_b=11.90-0.96=10.94\ {\rm eV}.
$$

**The two barriers.** With a metal of work function $W=2.60$ eV and no interface dipole, the results are as follows.

| | From total energies | From the optical gap |
|---|---:|---:|
| Affinity (eV) | 0.10 | 1.06 |
| Electron barrier (eV) | 2.50 | 1.54 |

The recipe turns an affinity near zero into one of about 1 eV, and it lowers the barrier by the same 0.96 eV.

The pair equation can be checked against a full diagonalization of a six-site ring with five, six and seven electrons, which tests the fermion signs and the energy bookkeeping. Since $H$ conserves the numbers of valence and conduction electrons separately, the single-pair description is exact in this model. The barrier error there is 0.9656 eV, against 0.9633 eV for the long chain; the difference of 0.0023 eV comes from the small ring. If $U$ is set to zero and $e_c$ is raised by the old $U$, the gap stays at 11.90 eV but the attraction is gone. The error then vanishes to rounding. At fixed gap, the attraction is what causes it.

Two limits of the model show how the error scales. For $U\ll T$, expanding the square root gives $E_b\simeq U^2/(4T)$, a small error. For $U\gg T$ it gives $E_b\simeq U-2T$: the pair sits mostly on one site, and the error is nearly the whole on-site attraction less the kinetic energy gained by separation. Binding at arbitrarily small $U$ is a property of one dimension. On a simple cubic lattice with the same $T$, an on-site attraction binds only for $U>3.96\,T=2.37$ eV, so $U=1.80$ eV would give no bound pair. In a real crystal the long-range screened Coulomb attraction also acts, and these two limits do not give the scaling of its $E_b$.

## The general statement

Let $I$, $A$ and $W$ refer to one vacuum level, let $I$ and $A$ belong to the same surface condition, and keep the nuclei fixed. Let the gap be direct, and let $E_{\rm opt}$ be the line of the lowest exciton, with binding energy $E_b$ relative to a free electron and a free hole at the band edges. Then

$$
I-E_{\rm opt}=A+E_b,\qquad W-(I-E_{\rm opt})=\phi_n-E_b,
$$

where $\phi_n=W-A$ is the ideal Schottky-Mott electron barrier.

*Proof.* Start with a neutral metal and a neutral solid of $N$ electrons. Taking an electron from the metal's Fermi level to the vacuum costs $W$. Placing it at the bottom of the solid's conduction band changes the energy by $E(N+1)-E(N)=-A$. The total cost is

$$
\phi_n=W+E(N+1)-E(N)=W-A .
$$

The solid now holds an extra electron but no valence hole. The positive charge is in the metal, and the ideal barrier is defined with the electron far from it. No exciton energy enters.

Now consider a neutral excitation of the solid alone, with its electron and hole so far apart that they do not interact. In a large solid their energies add:

$$
[E(N+1)-E(N)]+[E(N-1)-E(N)]=-A+I=E_g .
$$

By definition $E_b$ is the energy needed to bring the exciton to this separated state, so $E_{\rm opt}+E_b=E_g$. Therefore

$$
I-E_{\rm opt}=I-E_g+E_b=A+E_b .
$$

Subtracting this from $W$ gives the barrier $W-A-E_b=\phi_n-E_b$. $\square$

The proof uses no particular form of the interaction, so it does not depend on the chain. For a direct gap it also shows the remedy: add the exciton binding energy to the optical gap before subtracting it from $I$.

The hole barrier offers a consistency check. It is $\phi_p=I-W=9.40$ eV, and the two true barriers add up to the fundamental gap:

$$
\phi_n+\phi_p=(W-A)+(I-W)=E_g=11.90\ {\rm eV}.
$$

With the faulty electron barrier the sum is 10.94 eV, the optical gap. Independently determined electron and hole barriers at the same ideal contact would expose the missing binding energy.

## When the gap is indirect

The direct-gap condition matters. Suppose the valence maximum and the conduction minimum lie at different wave numbers, and the measured line belongs to the direct transition. Let the smallest direct gap be $E_g+\Delta$, and count $E_b$ from it. Then $E_{\rm opt}=E_g+\Delta-E_b$, and

$$
I-E_{\rm opt}=A+E_b-\Delta .
$$

The barrier is now too low by $E_b-\Delta$. If $\Delta$ exceeds $E_b$, it is too high.

The chain shows this when $t_v$ is changed to $-0.10$ eV and all other parameters are held. The valence maximum moves to $k=\pi$, while $I$ and $A$ keep their values. The direct gap at wave number $k$ is

$$
e_c+U-e_v-2(t_c-|t_v|)\cos k ,
$$

which is smallest at $k=0$. Subtracting $E_g=e_c+U-e_v-2(t_c+|t_v|)$ gives $\Delta=4|t_v|=0.40$ eV. The bright pair has relative hopping $t_c-|t_v|=0.40$ eV, so

$$
E_b=\sqrt{3.24+0.64}-0.80=1.17\ {\rm eV},\qquad E_b-\Delta=0.77\ {\rm eV}.
$$

Diagonalization of the six-site ring also gives 0.77 eV. Its bright line lies at 11.13 eV, above a dark state at 10.93 eV that light cannot reach without a change of momentum. In this model the error changes sign when $\sqrt{U^2+4(t_c-|t_v|)^2}<2(t_c+|t_v|)$, that is, when $U^2<16t_c|t_v|$.

## What the error does to a predicted current

Let the field in the insulator exert a constant force $F$ on the electron, so that the barrier is the triangle $\phi-Fx$. For an electron at the Fermi level with effective mass $m$ in the insulator, the semiclassical tunnelling factor is $e^{-B}$ with

$$
B=\frac{2}{\hbar}\int_0^{\phi/F}\sqrt{2m(\phi-Fx)}\,dx
=\frac{2\sqrt{2m}}{\hbar}\,\frac{2\phi^{3/2}}{3F}
=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar F}.
$$

Near its minimum the conduction band of the chain rises as $t_ca^2q^2$, where $q$ is the wave number and $a=0.39$ nm the site spacing. Comparison with $\hbar^2q^2/2m$ gives $m=\hbar^2/(2t_ca^2)=0.50$ free-electron masses.

At 3 MV/cm, $F=0.3$ eV/nm. The electron tunnels through $2.50/0.3=8.3$ nm, which fits inside a 10 nm film. The exponent is $B=63.7$ for the true barrier and $30.7$ for the apparent one. At the same field and mass, the recipe overestimates the tunnelling factor by

$$
\frac{63.7-30.7}{\ln 10}\simeq14\ \text{decades}.
$$

The thermal factor $e^{-\phi/k_BT}$ suffers as well. At 300 K, $k_BT=0.0259$ eV, and the exponent falls from 96.7 to 59.4, an error of 16 decades. These are ratios of exponential factors, not of complete currents. For the true barrier $dB/d\phi\simeq38$ eV$^{-1}$ nearly equals $1/k_BT\simeq39$ eV$^{-1}$, so at this field and temperature most of the current comes from thermally excited electrons above the Fermi level. Integrating over the thermal supply gives a current ratio of about 13.9 decades, and the current across the true barrier is only of order $10^{-20}$ A/cm$^2$, far below what can be measured. They also show when the mistake is harmless to the thermal factor: when $E_b\ll k_BT$.

## The real contact and the neglected effects

The inputs are rough values for Yb on CaF$_2$: a work function of about 2.6 eV, an ionization energy and a gap both near 12 eV, and an exciton binding near 1 eV. The chain was tuned to this regime and does not calculate the band structure of CaF$_2$. Its valence band is only $4t_v=0.4$ eV wide, far narrower than the real fluorine band of a few eV. What carries over is the relation between the energies. Which relation applies depends on where the band edges of the real crystal lie. Band calculations for CaF$_2$ place the valence maximum at X and the conduction minimum at $\Gamma$, with the direct gap at $\Gamma$ a few tenths of an eV above the fundamental gap. The indirect relation is therefore the relevant one for this crystal, and the error is smaller than $E_b$ by that amount. If they lie at different wave numbers and the measured line belongs to a direct transition, the error is $E_b-\Delta$, with both quantities taken from the real crystal. A real contact also departs from the ideal one, and the following estimates use the parameters of the example.

- **Image force.** The attraction to the metal lowers the barrier top by $\sqrt{e^2F/(4\pi\varepsilon_0\varepsilon_\infty)}=0.46$ eV, with optical permittivity $\varepsilon_\infty=2$. The shift does not contain $\phi$, so both barriers drop equally and their difference remains $E_b$. The error in the tunnelling factor becomes 14.5 decades, against 14.3 without the image force.

- **Band shape.** Deep in the gap the parabolic mass fails. With the chain's own dispersion the exponents are 57.8 and 28.8, and the error is 12.6 decades.

- **Interface dipole.** Charge exchange at the interface changes the barrier to $S(W-\Phi)+\Phi-A$, where $\Phi$ is the depth of the neutrality level below vacuum. The empirical rule $S=1/[1+0.1(\varepsilon_\infty-1)^2]$ gives $S=0.91$. If $\Phi$ is assumed to lie at midgap, the barrier rises by $(1-S)(\Phi-W)=0.31$ eV. With $\Phi$ held fixed the recipe still errs by $E_b$. If $\Phi=(I+A)/2$ is recomputed with the faulty affinity, the error becomes $E_b(1+S)/2$.

- **Lattice relaxation.** Once the nuclei may move, they lower the energy of the added electron. With a phonon energy of 0.06 eV and a static permittivity of 7, the weak-coupling polaron formula gives 0.23 eV. The coupling constant of 3.8 is not small, so this value is approximate.

The image force and the relaxation both lower the barrier, as the faulty recipe does. A measured barrier below 2.50 eV would therefore not by itself justify the use of the optical gap. These effects belong to the injected electron, whereas $E_b$ belongs to an electron bound to a valence hole that injection from the metal does not create. Defects and chemical reaction at the interface are outside these estimates and can add dipoles or leakage paths of their own.

The full set of values is in the numerical output below.

## Table of computed values

```
input work function W = 2.60 eV
input hoppings t_c, t_v = 0.50, 0.10 eV
input interband repulsion U = 1.80 eV
input site energies e_c, e_v = -0.90, -12.20 eV
input site spacing = 0.39 nm
input optical, static permittivity = 2.0, 7.0
input phonon energy = 0.060 eV
input field = 3.0 MV/cm, film = 10.0 nm
input temperature = 300 K, kT = 0.02585 eV
ionization energy I = 12.000 eV
true affinity A = 0.100 eV
fundamental gap = 11.900 eV
relative hopping T = 0.600 eV
exciton binding, long chain = 0.9633 eV
barrier error, six-site many-electron ring = 0.9656 eV
ring-size shift = 0.0023 eV
error with attraction removed = 7.8e-14 eV
optical gap, long chain = 10.937 eV
apparent affinity = 1.063 eV
true electron barrier = 2.500 eV
apparent electron barrier = 1.537 eV
hole barrier = 9.400 eV
true barrier sum = 11.900 eV
apparent barrier sum = 10.937 eV
indirect case: Delta = 0.400 eV
indirect case: binding from direct gap = 1.1698 eV
indirect case: predicted error = 0.7698 eV
indirect case: ring error = 0.7701 eV
indirect case: ring bright line = 11.1299 eV
indirect case: ring lowest dark state = 10.9344 eV
electron, hole mass = 0.501, 2.505 m0
tunnel length, true barrier = 8.33 nm
tunnel exponent, true = 63.71, apparent = 30.70
tunnel factor overestimated by 14.3 decades
thermal exponent, true = 96.7, apparent = 59.4
thermal factor overestimated by 16.2 decades
image-force lowering = 0.465 eV
exponent with image force, true = 60.18, apparent = 26.71
tunnel error with image force = 14.5 decades
exponent with chain band, true = 57.83, apparent = 28.78
tunnel error with chain band = 12.6 decades
interface slope parameter = 0.909
interface-dipole barrier increase = 0.314 eV
polaron coupling = 3.81, radius = 1.13 nm
polaron lowering of electron level = 0.228 eV
```
